# Negative edge voltage near a point injector in Stokes-Ohm flow: a program that tests the result

```python
"""
Stokes-Ohm flow from a point injector on the edge of the half-plane y > 0.

Equations: j - ell^2 Lap j = -sigma0 grad phi, div j = 0, ell^2 = nu*tau.
Edge: j_y = I delta(x), j_x = b (d_y j_x + d_x j_y), b = slip length.
The slip condition is assumed to hold across the injector opening too. For
b > 0 the size and even the sign of the near voltage depend on this.

Result under test: edge voltage against a reference contact at distance L,
  V(x) = I/(pi sigma0) * [ln(L/x) - F(x) + F(L)],
  F = 2 ell^2/x^2                          (no stress, b = infinity)
  F = ell^2/x^2 + (ell/x) K1(x/ell)        (no slip, b = 0)
V is negative close to the injector.

In the functions below lengths are in units of ell and voltages in units of
I/(pi sigma0). Z(k) = sigma0 phi_k(y=0)/(I ell) is the edge response.
"""
import numpy as np
from math import comb
from scipy import constants as const
from scipy.integrate import solve_bvp, quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import kv, lambertw, dawsn

INF = np.inf


def edge_response(k, slip):
    """Derived Z(k) for k > 0."""
    gap = 1.0 / (np.sqrt(k * k + 1.0) + k)      # equals q - k
    extra = 0.0 if np.isinf(slip) else gap**2 / (gap + slip)
    return 1.0 / k + 2.0 * k + extra


def viscous_function(x, slip):
    """Derived F(x) for the two limiting edge conditions."""
    if np.isinf(slip):
        return 2.0 / x**2
    assert slip == 0
    return 1.0 / x**2 + kv(1, x) / x


def edge_voltage(x, ref, slip):
    return (np.log(ref / x) - viscous_function(x, slip)
            + viscous_function(ref, slip))


def bulk_potential(x, y):
    """Derived no-stress potential, up to a constant."""
    r2 = x * x + y * y
    return -0.5 * np.log(r2) + 2.0 * (y * y - x * x) / r2**2


# --- Test: edge response from the primitive equations -------------------
# One Fourier mode: j_y = f, j_x = i u, s = du/dy, p = sigma0*phi.
def response_from_equations(k, slip):
    def rhs(y, v):
        f, u, s, p = v
        return np.vstack((k * u, s, (1 + k * k) * u + k * p,
                          k * s - (1 + k * k) * f))

    def boundary(v0, v1):
        f, u, s, p = v0
        stress = s + k * f
        wall = stress if np.isinf(slip) else u - slip * stress
        return np.array([f - 1.0, wall, v1[0], v1[1]])

    mesh = np.linspace(0.0, 20.0 / k, 300)
    sol = solve_bvp(rhs, boundary, mesh, np.zeros((4, mesh.size)),
                    tol=1e-7, max_nodes=20000)
    assert sol.success, sol.message
    return sol.y[3, 0]


bvp_error = 0.0
for wave in (0.3, 1.0, 4.0):
    for slip_length in (0.0, 1.0, INF):
        numeric = response_from_equations(wave, slip_length)
        derived = edge_response(wave, slip_length)
        bvp_error = max(bvp_error, abs(numeric / derived - 1.0))
assert bvp_error < 1e-5, bvp_error

# --- Test: real-space potentials by Fourier quadrature ------------------
GAUSS_X, GAUSS_W = np.polynomial.legendre.leggauss(20)


def fourier_difference(a, b, slip):
    """phi(a) - phi(b) for two points with y > 0."""
    panels = int(np.ceil(40.0 / min(a[1], b[1])))
    k = (np.arange(panels)[:, None] + 0.5 * (GAUSS_X + 1.0)).ravel()
    weight = np.tile(0.5 * GAUSS_W, panels)
    wave_part = (np.cos(k * a[0]) * np.exp(-k * a[1])
                 - np.cos(k * b[0]) * np.exp(-k * b[1]))
    return np.sum(weight * edge_response(k, slip) * wave_part)


def fourier_edge_voltage(x, ref, slip):
    """Polynomial extrapolation of six lifted pairs of points to y = 0."""
    h = 0.02 * x
    return sum((-1)**(j + 1) * comb(6, j)
               * fourier_difference((x, j * h), (ref, j * h), slip)
               for j in range(1, 7))


for a, b in (((0.3, 0.6), (0.0, 2.0)), ((0.9, 0.4), (3.0, 1.0))):
    derived = bulk_potential(*a) - bulk_potential(*b)
    assert abs(fourier_difference(a, b, INF) - derived) < 1e-8

edge_error = 0.0
for slip_length in (0.0, INF):
    for x in (0.5, 1.0, 2.5):
        edge_error = max(edge_error, abs(
            fourier_edge_voltage(x, 20.0, slip_length)
            - edge_voltage(x, 20.0, slip_length)))
assert edge_error < 1e-4, edge_error

# With the slip condition imposed across the injector opening as well, the
# leading near field is the same for every slip length and the rest is
# logarithmic. For b > 0 another entry condition, such as radial injection,
# changes the leading coefficient.
x_near = 0.05
near_products = {}
for slip_length in (0.0, 1.0, INF):
    product = x_near**2 * fourier_edge_voltage(x_near, 5.0, slip_length)
    near_products[slip_length] = product
    assert abs(product + 2.0) < 2.0 * x_near**2 * np.log(5.0 / x_near)

# --- Test: reversal of the edge field -----------------------------------
reversal = {INF: 2.0,
            0.0: brentq(lambda z: 2 / z**2 + kv(2, z) - 1, 1.0, 3.0)}
for slip_length, place in reversal.items():
    top = minimize_scalar(lambda z: -edge_voltage(z, 20.0, slip_length),
                          bounds=(0.5, 5.0), method="bounded",
                          options={"xatol": 1e-9})
    assert abs(top.x - place) < 1e-5


# --- Test: sign change of the voltage -----------------------------------
def zero_no_stress(ref):
    w_ref = 4.0 / ref**2
    w = -lambertw(-w_ref * np.exp(-w_ref), -1).real
    return 2.0 / np.sqrt(w)


def zero_by_search(ref, slip):
    return brentq(lambda z: edge_voltage(z, ref, slip), 0.05, reversal[slip])


for ref in (3.0, 5.0, 20.0, 200.0):
    x_zero = zero_no_stress(ref)
    assert abs(x_zero - zero_by_search(ref, INF)) < 1e-9
    assert edge_voltage(0.98 * x_zero, ref, INF) < 0
    assert edge_voltage(1.02 * x_zero, ref, INF) > 0

# Largest reference distance for which V < 0 all the way out to x = ell.
w_limit = -lambertw(-4.0 * np.exp(-4.0), 0).real
ref_limit = {INF: 2.0 / np.sqrt(w_limit)}
search = brentq(lambda r: edge_voltage(1.0, r, INF), 2.0, 50.0)
assert abs(search - ref_limit[INF]) < 1e-8
ref_limit[0.0] = brentq(lambda r: edge_voltage(1.0, r, 0.0), 2.0, 50.0)


# --- Test: Gaussian injector of standard deviation s --------------------
def gaussian_kernel(x, s):
    """Replaces -1/x^2 of the point injector."""
    u = x / (np.sqrt(2.0) * s)
    return (1.0 - 2.0 * u * dawsn(u)) / s**2


width = 0.1
for x in (0.0, 0.1, 0.3, 1.0):
    numeric = quad(lambda k: k * np.cos(k * x) * np.exp(-(k * width)**2 / 2),
                   0.0, 12.0 / width, limit=400, epsabs=1e-9)[0]
    assert abs(numeric - gaussian_kernel(x, width)) < 1e-6
assert gaussian_kernel(0.0, width) > 0 > gaussian_kernel(0.3, width)
kernel_zero = brentq(lambda x: gaussian_kernel(x, 1.0), 0.5, 3.0)
width_ratio = {m: -m**2 * gaussian_kernel(m, 1.0) for m in (5.0, 10.0)}
assert abs((width_ratio[10.0] - 1.0) / 0.03 - 1.0) < 0.1

# --- Worked example with round model parameters -------------------------
density = 1e16                      # m^-2
mass = 0.05 * const.m_e             # kg
viscosity = 0.01                    # m^2/s
tau = 25e-12                        # s
current = 1e-6                      # A
reference = 10e-6                   # m

ell = np.sqrt(viscosity * tau)
sigma0 = density * const.e**2 * tau / mass
scale = current / (np.pi * sigma0)
v_fermi = const.hbar * np.sqrt(2 * np.pi * density) / mass
l_ee = 4 * viscosity / v_fermi
ref_scaled = reference / ell
viscous_coefficient = 2 * mass * viscosity / (np.pi * density * const.e**2)
assert l_ee < 0.3 * 0.25e-6

print("INPUTS")
print(f"density n = {density:.1e} m^-2")
print(f"mass m = {mass / const.m_e:.3f} electron masses")
print(f"kinematic viscosity nu = {viscosity:.3f} m^2/s")
print(f"momentum relaxation time tau = {tau * 1e12:.1f} ps")
print(f"current I = {current * 1e6:.1f} uA")
print(f"reference distance L = {reference * 1e6:.1f} um")
print("SCALES")
print(f"Gurzhi length ell = {ell * 1e6:.4f} um")
print(f"sheet conductivity sigma0 = {sigma0:.5f} S")
print(f"voltage scale I/(pi sigma0) = {scale * 1e6:.4f} uV")
print(f"Fermi velocity = {v_fermi:.3e} m/s")
print(f"estimated e-e mean free path = {l_ee * 1e6:.4f} um")
print(f"L/ell = {ref_scaled:.2f}")
print("EDGE VOLTAGES: x (um), ohmic, no stress, no slip (uV)")
for x in (0.25e-6, 0.5e-6, 1e-6, 2e-6):
    z = x / ell
    values = [np.log(ref_scaled / z), edge_voltage(z, ref_scaled, INF),
              edge_voltage(z, ref_scaled, 0.0)]
    print(f"  {x * 1e6:.2f}  " + "  ".join(f"{scale * v * 1e6:+.4f}"
                                           for v in values))
probe = 0.25e-6
z = probe / ell
for name, slip_length in (("no stress", INF), ("no slip", 0.0)):
    resistance = scale * edge_voltage(z, ref_scaled, slip_length) / current
    print(f"V/I at x = 0.25 um, {name} = {resistance:+.4f} ohm")
near_term = -viscous_coefficient * current / probe**2
print(f"near-field term -2 m nu I/(pi n e^2 x^2) at 0.25 um = "
      f"{near_term * 1e6:+.4f} uV")
ahead = bulk_potential(0.0, z) - bulk_potential(ref_scaled, 0.0)
print(f"no-stress voltage 0.25 um straight ahead = "
      f"{scale * ahead * 1e6:+.4f} uV")
print("SIGN CHANGE AND FIELD REVERSAL")
for name, slip_length in (("no stress", INF), ("no slip", 0.0)):
    x_zero = zero_by_search(ref_scaled, slip_length)
    print(f"{name}: V = 0 at x0 = {x_zero:.4f} ell = "
          f"{x_zero * ell * 1e6:.4f} um")
    print(f"{name}: edge field reverses at {reversal[slip_length]:.4f} ell"
          f" = {reversal[slip_length] * ell * 1e6:.4f} um")
    print(f"{name}: V < 0 out to x = ell needs L < "
          f"{ref_limit[slip_length]:.3f} ell")
for ref in (5.0, 200.0):
    print(f"no stress, L = {ref:.0f} ell: x0 = {zero_no_stress(ref):.4f} ell")
print("INJECTOR WIDTH AND NUMERICAL CHECKS")
print(f"Gaussian injector: viscous part changes sign at "
      f"{kernel_zero:.4f} s")
for multiple, ratio in width_ratio.items():
    print(f"viscous part at x = {multiple:.0f} s, ratio to point injector = "
          f"{ratio:.4f}")
for slip_length, product in near_products.items():
    print(f"x^2 V at x = 0.05 ell, L = 5 ell, b/ell = {slip_length}: "
          f"{product:.4f} ell^2 I/(pi sigma0)")
print(f"largest relative error of edge response = {bvp_error:.1e}")
print(f"largest error of edge voltage = {edge_error:.1e} I/(pi sigma0)")
print("ALL CHECKS PASSED")
```

It prints:

```
INPUTS
density n = 1.0e+16 m^-2
mass m = 0.050 electron masses
kinematic viscosity nu = 0.010 m^2/s
momentum relaxation time tau = 25.0 ps
current I = 1.0 uA
reference distance L = 10.0 um
SCALES
Gurzhi length ell = 0.5000 um
sheet conductivity sigma0 = 0.14090 S
voltage scale I/(pi sigma0) = 2.2592 uV
Fermi velocity = 5.804e+05 m/s
estimated e-e mean free path = 0.0689 um
L/ell = 20.00
EDGE VOLTAGES: x (um), ohmic, no stress, no slip (uV)
  0.25  +8.3338  -9.7282  -8.1816
  0.50  +6.7679  +2.2608  +3.1545
  1.00  +5.2019  +4.0836  +4.4848
  2.00  +3.6360  +3.3649  +3.4934
V/I at x = 0.25 um, no stress = -9.7282 ohm
V/I at x = 0.25 um, no slip = -8.1816 ohm
near-field term -2 m nu I/(pi n e^2 x^2) at 0.25 um = -18.0733 uV
no-stress voltage 0.25 um straight ahead = +26.4184 uV
SIGN CHANGE AND FIELD REVERSAL
no stress: V = 0 at x0 = 0.7854 ell = 0.3927 um
no stress: edge field reverses at 2.0000 ell = 1.0000 um
no stress: V < 0 out to x = ell needs L < 7.102 ell
no slip: V = 0 at x0 = 0.7203 ell = 0.3602 um
no slip: edge field reverses at 1.7737 ell = 0.8868 um
no slip: V < 0 out to x = ell needs L < 4.741 ell
no stress, L = 5 ell: x0 = 1.1295 ell
no stress, L = 200 ell: x0 = 0.5855 ell
INJECTOR WIDTH AND NUMERICAL CHECKS
Gaussian injector: viscous part changes sign at 1.3069 s
viscous part at x = 5 s, ratio to point injector = 1.1557
viscous part at x = 10 s, ratio to point injector = 1.0316
x^2 V at x = 0.05 ell, L = 5 ell, b/ell = 0.0: -1.9839 ell^2 I/(pi sigma0)
x^2 V at x = 0.05 ell, L = 5 ell, b/ell = 1.0: -1.9873 ell^2 I/(pi sigma0)
x^2 V at x = 0.05 ell, L = 5 ell, b/ell = inf: -1.9883 ell^2 I/(pi sigma0)
largest relative error of edge response = 4.2e-15
largest error of edge voltage = 2.2e-06 I/(pi sigma0)
ALL CHECKS PASSED
```
